# Angular distribution of desorption when adsorption needs a minimum normal energy: a numerical check

```python
"""
Result under test: if molecules adsorb only when their normal energy exceeds V,
the desorbing flux per surface area and per solid angle at polar angle theta is
  D = J exp(-b) (b + cos^2 theta) exp(-b tan^2 theta) / (pi cos theta),
with b = V/kT and J the impinging flux of the equilibrium gas (sticking 1 above V).
Reduced units in the tests: kT = 1, molecular mass = 1, J = 1.
Example: H2 leaving nickel, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

# ---------- example parameters ----------
V = 0.10                    # threshold in normal energy, eV
T = 400.0                   # surface temperature, K
T_hot = 900.0               # permeation-like temperature, K
pressure_torr = 1e-6        # equilibrium gas pressure, Torr
barrier_length = 0.05       # length a of barrier V sech^2(z/a), nm
barrier_spread = 0.03       # standard deviation of barrier heights, eV
tangential_share = 0.10     # share of tangential energy that helps crossing
k_eV = const.k / const.e
kT = k_eV * T
b = V / kT
mass = 2 * (const.m_p + const.m_e)   # H2, binding energy neglected


def desorption(theta, b):
    """Derived flux per solid angle, in units of J."""
    c = np.cos(theta)
    return np.exp(-b - b * np.tan(theta)**2) * (b + c**2) / (np.pi * c)


def pattern(theta, b):
    return desorption(theta, b) / desorption(0.0, b)


def cone_fraction(alpha, b):
    return 1 - np.cos(alpha)**2 * np.exp(-b * np.tan(alpha)**2)


def mean_energy(theta, b):
    e0 = b / np.cos(theta)**2
    return (e0**2 + 2 * e0 + 2) / (e0 + 1)


def cosine_power(b):
    return 2 * b + 2 / (1 + b) - 1


# ---------- speed integrals from the Maxwell distribution ----------
def speed_moment(theta, b, power):
    """Adsorbing flux per solid angle, weighted with energy**power."""
    lowest = np.sqrt(2 * b) / np.cos(theta)
    norm = quad(lambda s: s * np.exp(-s * s / 2), 0, 40)[0] * 2 * np.pi
    f = lambda s: s**3 * np.cos(theta) * (s * s / 2)**power * np.exp(-s * s / 2)
    return quad(f, lowest, lowest + 12, epsabs=0, epsrel=1e-11)[0] / norm


for ratio in (0.0, 0.7, b, 6.0):
    for degrees in (0, 20, 45, 65):
        th = np.radians(degrees)
        direct = speed_moment(th, ratio, 0)
        assert abs(direct / desorption(th, ratio) - 1) < 1e-7
        assert abs(speed_moment(th, ratio, 1) / direct
                   / mean_energy(th, ratio) - 1) < 1e-7
    h = 0.02   # curvature at the normal; truncation error is of order h^2
    curvature = 2 * np.log(speed_moment(h, ratio, 0)
                           / speed_moment(0.0, ratio, 0)) / h**2
    assert abs(-curvature / cosine_power(ratio) - 1) < 5e-3

# ---------- integrals over normal and tangential velocity ----------
def velocity_integral(ratio, slope, weight):
    f = lambda vt, vn: weight(vn, vt) * vn * vt * np.exp(-(vn**2 + vt**2) / 2)
    low = np.sqrt(2 * ratio)
    return dblquad(f, low, low + 10, 0,
                   lambda vn: min(12.0, vn * slope),
                   epsabs=1e-12, epsrel=1e-9)[0]


for ratio in (0.7, b):
    everything = velocity_integral(ratio, 1e9, lambda vn, vt: 1.0)
    assert abs(everything / np.exp(-ratio) - 1) < 1e-6
    energy = velocity_integral(ratio, 1e9, lambda vn, vt: (vn**2 + vt**2) / 2)
    assert abs(energy / everything / (ratio + 2) - 1) < 1e-6
    for degrees in (15, 30, 50):
        al = np.radians(degrees)
        inside = velocity_integral(ratio, np.tan(al), lambda vn, vt: 1.0)
        assert abs(inside / everything - cone_fraction(al, ratio)) < 1e-6
        from_flux = quad(lambda t: 2 * np.pi * np.sin(t)
                         * desorption(t, ratio), 0, al)[0]
        assert abs(from_flux / everything - cone_fraction(al, ratio)) < 1e-6

# ---------- trajectories from the surface side, no detailed balance ----------
# Thermal molecules start in a region lower by well_depth, behind a smooth barrier.
well_depth = 1.0
count = 40000
quantile = (np.arange(count) + 0.5) / count
z = np.full(count, -8.0)
vz = np.sqrt(-2 * np.log(1 - quantile))     # flux-weighted thermal speeds


def force(z):
    t1, t2 = np.tanh(z), np.tanh(z + 4)
    return 2 * b * t1 * (1 - t1**2) - well_depth / 2 * (1 - t2**2)


dt = 0.02
acc = force(z)
for _ in range(800):
    vz += 0.5 * dt * acc
    z += dt * vz
    acc = force(z)
    vz += 0.5 * dt * acc
escaped = z > 5
escape_share = escaped.mean()
escape_theory = np.exp(-b - well_depth)
assert abs(escape_share / escape_theory - 1) < 0.01   # finite number launched
normal_out = vz[escaped]**2 / 2
trajectory_cone = {}
for degrees in (15, 30, 45):
    al = np.radians(degrees)
    # tangential energy is conserved and thermal
    trajectory_cone[degrees] = np.mean(1 - np.exp(-normal_out * np.tan(al)**2))
    assert abs(trajectory_cone[degrees] - cone_fraction(al, b)) < 0.005

# ---------- neglected effects, general sticking functions ----------
hb2_2m = const.hbar**2 / (2 * mass) / const.e * 1e18      # eV nm^2


def transmission(e):
    """Quantum transmission of the barrier V sech^2(z/a)."""
    x = np.pi * np.sqrt(e / hb2_2m) * barrier_length
    y = np.pi / 2 * np.sqrt(4 * V * barrier_length**2 / hb2_2m - 1)
    return 1 / (1 + (np.cosh(y) / np.sinh(x))**2)


for e in (0.085, 0.10, 0.11):
    k = np.sqrt(e / hb2_2m)
    edge = 9 * barrier_length
    rhs = lambda s, y: [y[1], (V / np.cosh(s / barrier_length)**2 - e)
                        / hb2_2m * y[0]]
    start = np.exp(1j * k * edge)
    sol = solve_ivp(rhs, (edge, -edge), [start, 1j * k * start],
                    method="DOP853", rtol=1e-9, atol=1e-9)
    incoming = (sol.y[0, -1] + sol.y[1, -1] / (1j * k)) / 2
    assert abs(1 / abs(incoming)**2 / transmission(e) - 1) < 1e-3

dE = 3e-5
E = (np.arange(100000) + 0.5) * dE            # eV


def general_flux(theta, sticking, power=1.0):
    return np.cos(theta) * np.sum(E**power * sticking(E, theta)
                                  * np.exp(-E / kT)) * dE


def step(e, th):
    return (e * np.cos(th)**2 > V).astype(float)


def tunnel(e, th):
    return transmission(e * np.cos(th)**2)


def spread(e, th):
    return 0.5 * (1 + erf((e * np.cos(th)**2 - V)
                          / (np.sqrt(2) * barrier_spread)))


def mixed(e, th):
    eff = np.cos(th)**2 + tangential_share * np.sin(th)**2
    return (e * eff > V).astype(float)


def summary(relative):
    half = brentq(lambda t: relative(t) - 0.5, 0.01, 1.4, xtol=1e-6)
    return np.degrees(half), relative(np.radians(45))


def general_summary(sticking, power=1.0):
    top = general_flux(0.0, sticking, power)
    return summary(lambda t: general_flux(t, sticking, power) / top)


def thermal_sticking(sticking):
    return np.sum(sticking(E, 0.0) * np.exp(-E / kT)) * dE / kT


for degrees in (20, 45):     # energy grid limits the accuracy of the step
    th = np.radians(degrees)
    grid_value = general_flux(th, step) / general_flux(0.0, step)
    assert abs(grid_value / pattern(th, b) - 1) < 3e-3

base = summary(lambda t: pattern(t, b))
b_hot = V / (k_eV * T_hot)
cases = [("sharp threshold", base),
         ("tunnelling", general_summary(tunnel)),
         ("barrier spread", general_summary(spread)),
         ("tangential share", general_summary(mixed)),
         ("density detector", general_summary(step, 0.5)),
         ("surface at 900 K", summary(lambda t: pattern(t, b_hot))),
         ("no barrier", summary(lambda t: pattern(t, 0.0)))]
assert abs(cases[-1][1][0] - 60) < 1e-3       # cosine law

# ---------- absolute fluxes ----------
pressure = pressure_torr * const.torr
density = pressure / (const.k * T)
J = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
thermal_speed = np.sqrt(const.k * T / mass)
J_direct = density * thermal_speed * quad(
    lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 40)[0]
assert abs(J / J_direct - 1) < 1e-8
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T)

# ---------- output ----------
print(f"threshold V = {V:.2f} eV, T = {T:.0f} K")
print(f"kT = {kT:.5f} eV, V/kT = {b:.4f}")
print(f"H2 mass = {mass:.4e} kg")
print(f"pressure = {pressure_torr:.1e} Torr")
print(f"impinging flux J = {J*1e-4:.3e} per cm2 s")
print(f"thermal sticking exp(-V/kT) = {np.exp(-b):.5f}")
print(f"desorbing flux = {J*np.exp(-b)*1e-4:.3e} per cm2 s")
print(f"D(0) = {J*desorption(0.0, b)*1e-4:.3e} per cm2 s sr")
print("angle (deg), D/D(0), cos(angle), threshold E0 (eV), mean E (eV)")
for degrees in (0, 15, 30, 45, 60):
    th = np.radians(degrees)
    print(f"{degrees:3d} {pattern(th, b):.5f} {np.cos(th):.4f} "
          f"{V/np.cos(th)**2:.4f} {kT*mean_energy(th, b):.4f}")
print(f"mean E over all angles V+2kT = {V+2*kT:.4f} eV")
print(f"mean E without a barrier 2kT = {2*kT:.4f} eV")
print(f"cosine power at normal n = {cosine_power(b):.3f}")
print(f"cos^n at 45 deg = {np.cos(np.pi/4)**cosine_power(b):.4f}")
print("cone (deg), fraction: formula, trajectories, cosine law")
for degrees, value in trajectory_cone.items():
    al = np.radians(degrees)
    print(f"{degrees:3d} {cone_fraction(al, b):.4f} {value:.4f} "
          f"{np.sin(al)**2:.4f}")
print(f"trajectories: launched {count}, escaped {escaped.sum()}")
print(f"escape share {escape_share:.5f}, theory {escape_theory:.5f}")
print(f"barrier length = {barrier_length:.2f} nm")
print(f"barrier spread = {barrier_spread:.2f} eV")
print(f"tangential share = {tangential_share:.2f}")
print(f"V/kT at {T_hot:.0f} K = {b_hot:.4f}, n = {cosine_power(b_hot):.3f}")
print("case: half-intensity angle (deg), D(45 deg)/D(0)")
for name, (half, at45) in cases:
    print(f"{name}: {half:.2f}, {at45:.4f}")
print(f"thermal sticking with tunnelling = {thermal_sticking(tunnel):.5f}")
print(f"thermal sticking with spread = {thermal_sticking(spread):.5f}")
print(f"gas degeneracy n lambda^3 = {density*wavelength**3:.1e}")
print("done: every assertion held")
```

Running it gives:

```
threshold V = 0.10 eV, T = 400 K
kT = 0.03447 eV, V/kT = 2.9011
H2 mass = 3.3471e-27 kg
pressure = 1.0e-06 Torr
impinging flux J = 1.237e+15 per cm2 s
thermal sticking exp(-V/kT) = 0.05496
desorbing flux = 6.799e+13 per cm2 s
D(0) = 8.443e+13 per cm2 s sr
angle (deg), D/D(0), cos(angle), threshold E0 (eV), mean E (eV)
  0 1.00000 1.0000 0.1000 0.1433
 15 0.82618 0.9659 0.1072 0.1500
 30 0.41089 0.8660 0.1333 0.1749
 45 0.06776 0.7071 0.2000 0.2395
 60 0.00027 0.5000 0.4000 0.4372
mean E over all angles V+2kT = 0.1689 eV
mean E without a barrier 2kT = 0.0689 eV
cosine power at normal n = 5.315
cos^n at 45 deg = 0.1585
cone (deg), fraction: formula, trajectories, cosine law
 15 0.2424 0.2424 0.0670
 30 0.7148 0.7148 0.2500
 45 0.9725 0.9725 0.5000
trajectories: launched 40000, escaped 809
escape share 0.02022, theory 0.02022
barrier length = 0.05 nm
barrier spread = 0.03 eV
tangential share = 0.10
V/kT at 900 K = 1.2894, n = 2.452
case: half-intensity angle (deg), D(45 deg)/D(0)
sharp threshold: 27.02, 0.0678
tunnelling: 27.50, 0.0786
barrier spread: 29.83, 0.1459
tangential share: 28.34, 0.1059
density detector: 25.67, 0.0515
surface at 900 K: 37.28, 0.3045
no barrier: 60.00, 0.7071
thermal sticking with tunnelling = 0.05934
thermal sticking with spread = 0.08014
gas degeneracy n lambda^3 = 5.6e-15
done: every assertion held
```
